**Dipole correction for a ferromagnet–oxide slab, compared with an isolated slab**

The program solves a plane-averaged model of a spin-split metal under a polarizable oxide, with the potential m z/(ε₀L) included in the self-consistency loop. Here m is the total dipole per area, L the cell length and z the surface normal. It asserts that the plane-averaged vacuum fields vanish within tolerance and that the potential step equals m/ε₀; the output gives 0.2077 V for both. An open-line solver without periodic images must reproduce the step, metal-side work function, moment and free energy. Uncorrected cells of 5 and 7 nm must follow the linear-response laws for dipole and energy; they give 0.375 V and 0.305 V in place of the true step. Further assertions compare the force on an ion sheet with an energy difference, move the cell cut, and check the step and ripple decay of a three-dimensional ion lattice. The last lines show how the step changes with barrier mass, metal thickness and exchange splitting; the barrier mass matters most of these, halving the step.

## Verification by program

```python
"""Self-consistent dipole correction for a ferromagnet-oxide slab.

Result under test: for a neutral slab in a periodic cell of length L, with
total dipole per area m (oxide polarization included), adding the potential
m z/(eps0 L) inside the self-consistency loop removes the plane-averaged
vacuum field and leaves a potential step m/eps0, as for an isolated slab.

Symbols: z position, phi electrostatic potential, n electron density,
u = -phi + v_xc the spin-independent electron potential, mu Fermi level.
Internal units are Hartree atomic units (1/eps0 = 4 pi); input lengths in nm.
"""
from types import SimpleNamespace
import numpy as np
from scipy import constants as sc
from scipy.interpolate import make_interp_spline
from scipy.optimize import brentq
from scipy.special import erf, expit, spence

PI = np.pi
BOHR = sc.physical_constants["Bohr radius"][0] * 1e9            # nm
HARTREE = sc.physical_constants["Hartree energy in eV"][0]      # eV
MVCM = 10 * HARTREE / BOHR                  # atomic unit of field in MV/cm
E_OVER_EPS0 = sc.e / sc.epsilon_0 * 1e9     # V nm
AREAL_ENERGY = HARTREE / BOHR**2            # eV/nm^2

TEMPERATURE = 300.0                         # K
KT = sc.k * TEMPERATURE / sc.e / HARTREE
DENSITY = 100.0                             # itinerant electrons per nm^3
METAL, OXIDE, INTERFACE = 1.5, 0.8, 0.35    # nm
SPLITTING, AFFINITY, PERMITTIVITY = 2.0, 1.0, 3.0   # eV, eV, none
SURFACE_CELL, ION_CHARGE, RUMPLE = 0.298, 2.0, 0.004  # nm, e, nm
EDGE_WIDTH, ION_WIDTH = 0.08, 0.05          # nm
SHEET = ION_CHARGE / SURFACE_CELL**2        # e/nm^2


def xc(n):
    """Local exchange plus Wigner correlation: energy density, potential."""
    s = (n + 1e-12) ** (1 / 3)              # floor avoids 0**(-2/3) later
    c = (3 / (4 * PI)) ** (1 / 3)
    d = c + 7.8 * s
    cx = (3 / PI) ** (1 / 3)
    energy = -0.75 * cx * s**4 - 0.44 * s**4 / d
    potential = -cx * s - 0.44 * (4 * c * s + 23.4 * s**2) / (3 * d**2)
    return energy, potential


def make_slab(cell=5.0, metal=METAL, splitting=SPLITTING, mass=1.0, shift=0.0):
    """Grid, ions and material profiles; shift moves the cation sheet (nm)."""
    count = 2 * round(cell / 0.05) + 1      # odd: no Nyquist component
    length = cell / BOHR
    h = length / count
    z = (np.arange(count) - count // 2) * h

    def step(edge):
        return 0.5 * (1 + erf((z * BOHR - edge) / EDGE_WIDTH))

    def sheet(position):
        w = ION_WIDTH / BOHR
        return (SHEET * BOHR**2 / (w * np.sqrt(2 * PI))
                * np.exp(-0.5 * ((z - position / BOHR) / w) ** 2))

    in_metal = step(INTERFACE - metal) - step(INTERFACE)
    in_oxide = step(INTERFACE) - step(INTERFACE + OXIDE)
    plane = INTERFACE + OXIDE - 0.1
    cation = sheet(plane + RUMPLE / 2 + shift)
    background = DENSITY * BOHR**3 * in_metal
    k = 2 * PI * np.fft.fftfreq(count, h)
    spectrum = np.fft.fft(np.eye(count), axis=0)
    gradient = np.fft.ifft(1j * k[:, None] * spectrum, axis=0).real
    inverse_mass = 1 + (1 / mass - 1) * in_oxide
    kinetic = -0.5 * gradient @ (inverse_mass[:, None] * gradient)
    return SimpleNamespace(
        count=count, length=length, h=h, z=z, k=k, spectrum=spectrum,
        gradient=gradient, kinetic=0.5 * (kinetic + kinetic.T),
        cation=cation, ions=background + cation - sheet(plane - RUMPLE / 2),
        eps=1 + (PERMITTIVITY - 1) * in_oxide,
        shelf=-AFFINITY / HARTREE * in_oxide,
        exchange=0.5 * splitting / HARTREE * in_metal,
        guess=xc(background)[1] - 0.13 * in_metal)


def periodic_poisson(s, corrected):
    """Matrices giving potential and field from free charge, periodic cell."""
    k2 = np.where(s.k == 0, 1.0, s.k**2)
    kernel = np.where(s.k == 0, 0.0, 4 * PI / k2)
    green = np.fft.ifft(kernel[:, None] * s.spectrum, axis=0).real
    field = -s.gradient @ green
    if corrected:
        slope = 4 * PI / s.length * s.h * s.z    # acts on charge: 4 pi m/L
        green = green + np.outer(s.z, slope)
        field = field - slope[None, :]
    chi = (s.eps - 1) / (4 * PI)
    # total charge = free charge - d(chi E)/dz, solved for the total charge
    total = np.linalg.inv(np.eye(s.count)
                          + s.gradient @ (chi[:, None] * field))
    return green @ total, field @ total, 0.0, 0.0


def open_poisson(s, applied=0.0):
    """Isolated slab: integrate Gauss's law from the left, E = D/eps."""
    spline = make_interp_spline(s.z, np.eye(s.count), k=7)
    cumulate = spline.antiderivative()(s.z)
    field = 4 * PI * cumulate / s.eps[:, None]
    field0 = applied / s.eps
    return -cumulate @ field, field, -cumulate @ field0, field0


def sinc_kinetic(s):
    """Kinetic energy on an open line, no periodic images."""
    d = np.subtract.outer(np.arange(s.count), np.arange(s.count))
    safe = np.where(d == 0, 1, d)
    sign = np.where(d % 2 == 0, 1.0, -1.0)
    return np.where(d == 0, PI**2 / 6, sign / safe**2) / s.h**2


def density_response(s, bands, mu):
    """dn/du at fixed electron number, from all subbands."""
    chi = np.zeros((s.count, s.count))
    for e, psi in bands:
        fill = KT / (2 * PI) * np.logaddexp(0, (mu - e) / KT)
        occ = fill > 1e-12
        de = e[occ][:, None] - e[None, :]
        close = np.abs(de) < 1e-8
        slope = -expit((mu - e[occ]) / KT)[:, None] / (2 * PI)
        w = np.where(close, slope, (fill[occ][:, None] - fill[None, :])
                     / np.where(close, 1.0, de))
        w = w * np.where(occ, 1.0, 2.0)[None, :]
        pair = (psi[:, occ, None] * psi[:, None, :]).reshape(s.count, -1)
        chi += (pair * w.ravel()) @ pair.T / s.h
    g = -chi.sum(axis=1)
    return chi + np.outer(g, g) / g.sum()


def solve(s, poisson, kinetic=None, start=None):
    """Newton iteration to self-consistency, then the observables."""
    phi_op, field_op, phi0, field0 = poisson
    kinetic = s.kinetic if kinetic is None else kinetic
    electrons = s.h * s.ions.sum()

    def evaluate(u):
        bands = [np.linalg.eigh(kinetic + np.diag(u + s.shelf - spin * s.exchange))
                 for spin in (1, -1)]
        levels = np.concatenate([b[0] for b in bands])

        def fill(mu, e):
            return KT / (2 * PI) * np.logaddexp(0, (mu - e) / KT)
        low = levels.min()
        mu = brentq(lambda x: fill(x, levels).sum() - electrons,
                    low - 0.1, low + 3.0, xtol=1e-14, rtol=1e-14)
        up, down = [psi**2 @ fill(mu, e) / s.h for e, psi in bands]
        rho = s.ions - up - down
        phi = phi_op @ rho + phi0
        residual = -phi + xc(up + down)[1] - u
        return SimpleNamespace(u=u, bands=bands, levels=levels, mu=mu, up=up,
                               down=down, rho=rho, phi=phi, residual=residual,
                               norm=np.abs(residual).max())

    r = evaluate(s.guess if start is None else start)
    steps = 0
    while r.norm > 1e-9 and steps < 40:
        n = r.up + r.down + 1e-12
        fxc = (xc(n * 1.0001)[1] - xc(n * 0.9999)[1]) / (2e-4 * n)
        jacobian = np.eye(s.count) - (phi_op + np.diag(fxc)) @ \
            density_response(s, r.bands, r.mu)
        direction = np.linalg.solve(jacobian, r.residual)
        t = 1.0
        trial = evaluate(r.u + direction)
        while trial.norm > (1 - 0.1 * t) * r.norm and t > 0.02:
            t *= 0.5
            trial = evaluate(r.u + t * direction)
        r = trial
        steps += 1
    assert r.norm < 1e-7, "self-consistency not reached"
    n = r.up + r.down
    r.steps = steps
    r.field = field_op @ r.rho + field0
    # dipole from its definition: free charge plus oxide polarization
    r.free_dipole = s.h * (s.z @ r.rho)
    r.dipole = r.free_dipole + s.h * np.sum((s.eps - 1) / (4 * PI) * r.field)
    r.moment = s.h * (r.up - r.down).sum() / BOHR**2
    x = np.minimum((r.mu - r.levels) / KT, 700)
    grand = KT**2 / (2 * PI) * spence(1 + np.exp(x)).sum()
    r.energy = (grand + r.mu * electrons - s.h * (n @ r.u)
                + s.h * xc(n)[0].sum() + 0.5 * s.h * (r.rho @ r.phi))
    margin = s.length / 2 - 0.5 / BOHR
    left, right = s.z < -margin, s.z > margin
    r.field_left = -np.polyfit(s.z[left], r.phi[left], 1)[0]
    r.field_right = -np.polyfit(s.z[right], r.phi[right], 1)[0]
    r.step = (r.phi[right].mean() - r.phi[left].mean()) * HARTREE
    r.work_left = (-r.phi[left].mean() - r.mu) * HARTREE
    r.work_right = (-r.phi[right].mean() - r.mu) * HARTREE
    return r


def volts(dipole):
    """Dipole per area in atomic units to m/eps0 in volts, through SI."""
    return dipole / BOHR * E_OVER_EPS0


# Corrected periodic cell: flat vacuum and the step m/eps0
slab = make_slab()
poisson_corrected = periodic_poisson(slab, True)
corr = solve(slab, poisson_corrected)
assert max(abs(corr.field_left), abs(corr.field_right)) * MVCM < 0.02
assert abs(corr.step - volts(corr.dipole)) < 2e-3

# Isolated slab by an independent solver
sinc = sinc_kinetic(slab)
iso = solve(slab, open_poisson(slab), sinc, corr.u)
assert abs(iso.step - corr.step) < 3e-3
assert abs(iso.work_left - corr.work_left) < 3e-3
assert abs(iso.moment - corr.moment) < 1e-2
energy_gap = (corr.energy - iso.energy) * AREAL_ENERGY
assert abs(energy_gap) < 0.01

# Polarizability of the isolated slab from a weak applied field
weak = 0.5 / MVCM
plus = solve(slab, open_poisson(slab, weak), sinc, iso.u)
minus = solve(slab, open_poisson(slab, -weak), sinc, iso.u)
thickness = 4 * PI * (plus.dipole - minus.dipole) / (2 * weak)

# Uncorrected cells against the linear-response laws, two cell lengths
long_slab = make_slab(cell=7.0)
corr_long = solve(long_slab, periodic_poisson(long_slab, True))
assert abs(corr_long.step - corr.step) < 3e-3
uncorrected = []
for s, c in ((slab, corr), (long_slab, corr_long)):
    r = solve(s, periodic_poisson(s, False), start=c.u)
    predicted = iso.dipole / (1 - thickness / s.length)
    r.predicted = predicted
    r.energy_error = (r.energy - c.energy) * AREAL_ENERGY
    r.energy_law = -2 * PI * iso.dipole * predicted / s.length * AREAL_ENERGY
    assert abs(r.field_right * s.length / (4 * PI * r.dipole) - 1) < 5e-3
    assert abs(r.dipole / predicted - 1) < 0.03
    assert abs(r.energy_error / r.energy_law - 1) < 0.05
    uncorrected.append(r)
unc, unc_long = uncorrected

# The uncorrected cell is an isolated slab in an applied field
tilted = solve(slab, open_poisson(slab, unc.field_right), sinc, iso.u)
assert abs(tilted.dipole / unc.dipole - 1) < 5e-3

# Force on the cation sheet against the energy difference
delta = 0.002
moved = []
for sign in (1, -1):
    s = make_slab(shift=sign * delta)
    moved.append(solve(s, poisson_corrected, start=corr.u).energy)
force_energy = -(moved[0] - moved[1]) / (2 * delta / BOHR)
force_field = slab.h * (slab.cation @ corr.field)
assert abs(force_energy / force_field - 1) < 5e-3

# Dipole with the cell cut elsewhere
total_charge = slab.gradient @ corr.field / (4 * PI)


def dipole_with_cut(cut):
    position = np.where(slab.z < cut / BOHR, slab.z + slab.length, slab.z)
    return slab.h * (position @ total_charge)


cut_vacuum = volts(dipole_with_cut(-2.2))
cut_surface = volts(dipole_with_cut(INTERFACE - METAL))
assert abs(cut_vacuum - corr.step) < 3e-3
assert abs(cut_surface - corr.step) > 0.5

# Three-dimensional lattice of bare ions: step and decay of lateral ripples
a, height, nxy, nz = SURFACE_CELL / BOHR, 3.0 / BOHR, 16, 150
gx = 2 * PI * np.fft.fftfreq(nxy, a / nxy)
gz = 2 * PI * np.fft.fftfreq(nz, height / nz)
GX, GY, GZ = np.meshgrid(gx, gx, gz, indexing="ij")
G2 = GX**2 + GY**2 + GZ**2
rho_g = np.zeros(G2.shape, complex)
for q, xy, dz in ((ION_CHARGE, 0.0, RUMPLE / 2), (-ION_CHARGE, a / 2, -RUMPLE / 2)):
    phase = (GX + GY) * xy + GZ * (height / 2 + dz / BOHR)
    rho_g += q * np.exp(-0.5 * G2 * (ION_WIDTH / BOHR) ** 2 - 1j * phase)
rho_g *= G2.size / (a * a * height)
phi_g = np.where(G2 == 0, 0, 4 * PI * rho_g / np.where(G2 == 0, 1, G2))
rho3, phi3 = np.fft.ifftn(rho_g).real, np.fft.ifftn(phi_g).real
z3 = (np.arange(nz) - nz // 2) * height / nz
m3 = height / nz * (z3 @ rho3.mean(axis=(0, 1)))
mean3 = phi3.mean(axis=(0, 1)) + 4 * PI * m3 * z3 / height
step3 = (mean3[nz - 10] - mean3[10]) * HARTREE
bare_step = SHEET * RUMPLE * E_OVER_EPS0
assert abs(step3 - bare_step) < 1e-4
assert abs(mean3[nz - 10] - mean3[nz - 40]) * HARTREE < 1e-4
ripple = phi3[0, 0] - phi3.mean(axis=(0, 1))
near, far = ripple[nz // 2 + 20], ripple[nz // 2 + 30]      # 0.4 and 0.6 nm
decay = np.log(near / far) / 0.2
assert abs(decay / (2 * PI / SURFACE_CELL) - 1) < 2e-3

# Step for another barrier mass, metal thickness or exchange splitting
variants = {}
for name, options in (("mass", dict(mass=0.4)), ("thick", dict(metal=METAL + 0.2)),
                      ("nonmagnetic", dict(splitting=0.0))):
    s = make_slab(**options)
    variants[name] = solve(s, periodic_poisson(s, True), start=None).step

middle = np.argmin(np.abs(slab.z * BOHR - (INTERFACE + OXIDE / 2)))
oxide_half = slab.z * BOHR > INTERFACE - METAL / 2
spin_shift = slab.h / BOHR**2 * ((unc.up - unc.down) - (corr.up - corr.down))[oxide_half].sum()

print(f"metal, oxide thickness: {METAL}, {OXIDE} nm")
print(f"electron density: {DENSITY:.0f} nm^-3; splitting: {SPLITTING} eV")
print(f"oxide permittivity: {PERMITTIVITY}; affinity: {AFFINITY} eV")
print(f"ion sheet charge: {SHEET:.2f} e/nm^2; rumple: {RUMPLE} nm")
print(f"temperature: {TEMPERATURE:.0f} K; grid spacing: {slab.h*BOHR:.4f} nm")
print(f"e/eps0: {E_OVER_EPS0:.4f} V nm")
print("-- corrected cell, L = 5 nm")
print(f"Newton steps: {corr.steps}; last residual: {corr.norm*HARTREE:.1e} eV")
print(f"vacuum field left: {corr.field_left*MVCM:.5f} MV/cm")
print(f"vacuum field right: {corr.field_right*MVCM:.5f} MV/cm")
print(f"total dipole per area: {corr.dipole/BOHR:.5f} e/nm")
print(f"total dipole/eps0: {volts(corr.dipole):.4f} V")
print(f"free-charge dipole/eps0: {volts(corr.free_dipole):.4f} V")
print(f"potential step: {corr.step:.4f} V")
print(f"work function, metal side: {corr.work_left:.4f} eV")
print(f"work function, oxide side: {corr.work_right:.4f} eV")
print(f"itinerant moment: {corr.moment:.3f} mu_B/nm^2")
print(f"potential step, L = 7 nm: {corr_long.step:.4f} V")
print("-- isolated slab, independent solver")
print(f"potential step: {iso.step:.4f} V")
print(f"work function, metal side: {iso.work_left:.4f} eV")
print(f"free energy, cell minus isolated: {energy_gap*1e3:.4f} meV/nm^2")
print(f"electrostatic thickness t: {thickness*BOHR:.4f} nm")
print("-- uncorrected cells")
for label, r in (("5 nm", unc), ("7 nm", unc_long)):
    print(f"L = {label}: vacuum field: {r.field_right*MVCM:.4f} MV/cm")
    print(f"L = {label}: dipole/eps0: {volts(r.dipole):.4f} V")
    print(f"L = {label}: same from linear law: {volts(r.predicted):.4f} V")
    print(f"L = {label}: energy error: {r.energy_error*1e3:.3f} meV/nm^2")
    print(f"L = {label}: same from law: {r.energy_law*1e3:.3f} meV/nm^2")
print(f"isolated slab in that field (5 nm), dipole/eps0: {volts(tilted.dipole):.4f} V")
print(f"field at grid point nearest mid-oxide, corrected: {corr.field[middle]*MVCM:.3f} MV/cm")
print(f"field at grid point nearest mid-oxide, uncorrected: {unc.field[middle]*MVCM:.3f} MV/cm")
print(f"false oxide-side moment change: {spin_shift:.4f} mu_B/nm^2")
print("-- force and cut")
print(f"cation force, from field: {force_field*HARTREE/BOHR**3:.3f} eV/nm^3")
print(f"cation force, from energy: {force_energy*HARTREE/BOHR**3:.3f} eV/nm^3")
print(f"dipole/eps0, cut at -2.2 nm: {cut_vacuum:.4f} V")
print(f"dipole/eps0, cut near metal surface (coarse grid sum): {cut_surface:.2f} V")
print("-- bare ion lattice in three dimensions")
print(f"step from lattice, from sheet formula: {step3:.4f}, {bare_step:.4f} V")
print(f"ripple at 0.4, 0.6 nm: {near*HARTREE*1e3:.3f}, {far*HARTREE*1e3:.4f} mV")
print(f"decay rate, 2 pi/a: {decay:.3f}, {2*PI/SURFACE_CELL:.3f} nm^-1")
print("-- step when the model is changed")
print(f"barrier mass 0.4: {variants['mass']:.4f} V")
print(f"metal 0.2 nm thicker: {variants['thick']:.4f} V")
print(f"no exchange splitting: {variants['nonmagnetic']:.4f} V")
print("PASS")
```

Running it gives:

```
metal, oxide thickness: 1.5, 0.8 nm
electron density: 100 nm^-3; splitting: 2.0 eV
oxide permittivity: 3.0; affinity: 1.0 eV
ion sheet charge: 22.52 e/nm^2; rumple: 0.004 nm
temperature: 300 K; grid spacing: 0.0249 nm
e/eps0: 18.0951 V nm
-- corrected cell, L = 5 nm
Newton steps: 5; last residual: 9.1e-12 eV
vacuum field left: -0.00001 MV/cm
vacuum field right: -0.00001 MV/cm
total dipole per area: 0.01148 e/nm
total dipole/eps0: 0.2077 V
free-charge dipole/eps0: -2.2085 V
potential step: 0.2077 V
work function, metal side: 3.3605 eV
work function, oxide side: 3.1528 eV
itinerant moment: 28.039 mu_B/nm^2
potential step, L = 7 nm: 0.2077 V
-- isolated slab, independent solver
potential step: 0.2077 V
work function, metal side: 3.3605 eV
free energy, cell minus isolated: 0.0000 meV/nm^2
electrostatic thickness t: 2.2297 nm
-- uncorrected cells
L = 5 nm: vacuum field: 0.7497 MV/cm
L = 5 nm: dipole/eps0: 0.3748 V
L = 5 nm: same from linear law: 0.3748 V
L = 5 nm: energy error: -0.430 meV/nm^2
L = 5 nm: same from law: -0.430 meV/nm^2
L = 7 nm: vacuum field: 0.4353 MV/cm
L = 7 nm: dipole/eps0: 0.3047 V
L = 7 nm: same from linear law: 0.3047 V
L = 7 nm: energy error: -0.250 meV/nm^2
L = 7 nm: same from law: -0.250 meV/nm^2
isolated slab in that field (5 nm), dipole/eps0: 0.3748 V
field at grid point nearest mid-oxide, corrected: 0.528 MV/cm
field at grid point nearest mid-oxide, uncorrected: 0.773 MV/cm
false oxide-side moment change: 0.0000 mu_B/nm^2
-- force and cut
cation force, from field: -72.597 eV/nm^3
cation force, from energy: -72.617 eV/nm^3
dipole/eps0, cut at -2.2 nm: 0.2077 V
dipole/eps0, cut near metal surface (coarse grid sum): -87.87 V
-- bare ion lattice in three dimensions
step from lattice, from sheet formula: 1.6301, 1.6301 V
ripple at 0.4, 0.6 nm: 16.844, 0.2481 mV
decay rate, 2 pi/a: 21.090, 21.085 nm^-1
-- step when the model is changed
barrier mass 0.4: 0.0993 V
metal 0.2 nm thicker: 0.2063 V
no exchange splitting: 0.2147 V
PASS
```
